# Margin comments on the Sankey–Niklewski average-density approximation

### 1. At "the exchange-correlation matrix element": the premises

Formulas are in Hartree atomic units, with lengths in bohr ($a_0$). The derivation rests on three premises.

- The orbitals $\phi_\mu$ are real, normalized and centred on atoms. Each is a radial function times a real spherical harmonic. Orbitals on different atoms need not be orthogonal.
- The spin-unpolarized electron density is a sum of fixed, non-negative, spherical atomic densities, $n(\mathbf r)=\sum_c\rho_c(|\mathbf r-\mathbf R_c|)$. It is bounded, and it is positive apart from isolated points.
- The exchange-correlation potential is local: its value at a point is a function $v(n)$ of the density at that point. This function has three continuous derivatives for $n>0$, and the integrals that define the matrix elements and their moments exist.

The overlap, density and potential elements are

$$S_{\mu\nu}=\int\phi_\mu\phi_\nu\,d^3r,\qquad n_{\mu\nu}=\int\phi_\mu\,n\,\phi_\nu\,d^3r,\qquad V_{\mu\nu}=\int\phi_\mu\,v(n)\,\phi_\nu\,d^3r. \tag{1}$$

The aim is to obtain the third from the first two. Where a sign or an explicit bound is needed, $v$ is specialized to Dirac exchange. Its energy per volume is $-\tfrac34An^{4/3}$ with $A=(3/\pi)^{1/3}$, and successive derivatives with respect to $n$ give

$$v=-An^{1/3},\qquad v'=-\tfrac13An^{-2/3},\qquad v''=\tfrac29An^{-5/3}>0. \tag{2}$$

The exchange potential is thus negative, decreasing and strictly convex.

### 2. At "additive tables": why the density has them and the potential does not

The potential of a sum of densities differs from the sum of their potentials. Where two atoms each contribute $\rho$, Eq. (2) gives $2^{1/3}v(\rho)$, whereas addition would give $2v(\rho)$. The element $V_{\mu\nu}$ therefore depends jointly on the positions of all atoms whose densities reach the product $\phi_\mu\phi_\nu$.

The density element is linear in $n$. With $\phi_\mu$ on atom $a$ and $\phi_\nu$ on atom $b$,

$$n_{\mu\nu}=\sum_c\int\phi_\mu(\mathbf r-\mathbf R_a)\,\rho_c(|\mathbf r-\mathbf R_c|)\,\phi_\nu(\mathbf r-\mathbf R_b)\,d^3r. \tag{3}$$

Each term belongs to one of four classes.

| Atoms | Centres | Geometric variables |
|---|---|---|
| $a=b=c$ | one | none |
| $a=b$, $c\ne a$ | two | the distance from $a$ to $c$ |
| $a\ne b$, $c=a$ or $c=b$ | two | the distance from $a$ to $b$ |
| $a,b,c$ all different | three | the three sides of the triangle |

Orientation adds no variable. The density $\rho_c$ is spherical, and the harmonics of a given angular momentum transform linearly among themselves under rotation. An entry can therefore be stored in a frame attached to the pair or triangle and rotated afterwards. The overlap involves at most two centres, and an on-site element, $a=b$, needs the first two classes alone.

### 3. At "expand about a reference density": what the dots stand for

Let $n_0>0$ be a constant, so far arbitrary, which may differ from one matrix element to the next. The expansion is made in the value of the density at each point, so no gradient of $n$ enters. Taylor's theorem with the integral remainder reads

$$v(n)=v(n_0)+v'(n_0)(n-n_0)+(n-n_0)^2K(n,n_0),$$

$$K(n,n_0)=\int_0^1(1-\tau)\,v''\big(n_0+\tau(n-n_0)\big)\,d\tau. \tag{4}$$

Multiply by $\phi_\mu\phi_\nu$ and integrate over space. The constants $v(n_0)$ and $v'(n_0)$ come out of the integrals, which leaves

$$V_{\mu\nu}=L(n_0)+\int\phi_\mu\phi_\nu\,(n-n_0)^2K(n,n_0)\,d^3r, \tag{5}$$

$$L(n_0)=v(n_0)\,S_{\mu\nu}+v'(n_0)\,(n_{\mu\nu}-n_0S_{\mu\nu}). \tag{6}$$

Nothing has been dropped, and no infinite series has been assumed to converge. The part $L$ is built from tabulated quantities. The remainder contains everything else.

### 4. At "choose the average density": the result, and why this choice

The second term of Eq. (6) vanishes when $n_0$ equals

$$\bar n=\frac{n_{\mu\nu}}{S_{\mu\nu}}. \tag{7}$$

This requires two further conditions: $S_{\mu\nu}\ne0$, and $\bar n>0$ so that $v(\bar n)$ is defined. Dropping the remainder in Eq. (5) then gives the Sankey–Niklewski approximation,

$$\boxed{V_{\mu\nu}\approx V^{\rm SN}_{\mu\nu}=S_{\mu\nu}\;v\!\left(\frac{n_{\mu\nu}}{S_{\mu\nu}}\right)} \tag{8}$$

The atomic contributions are first added through Eq. (3), and the nonlinear function is applied once, to the sum.

To see what is averaged, define

$$\langle f\rangle=\int w\,f\,d^3r,\qquad w=\frac{\phi_\mu\phi_\nu}{S_{\mu\nu}},\qquad \int w\,d^3r=1.$$

Then $\bar n=\langle n\rangle$ and $V_{\mu\nu}=S_{\mu\nu}\langle v(n)\rangle$. The approximation replaces the mean of the potential by the potential of the mean density. By Eq. (5) its error is

$$\Delta_{\mu\nu}\equiv V_{\mu\nu}-V^{\rm SN}_{\mu\nu}=S_{\mu\nu}\,\big\langle(n-\bar n)^2K(n,\bar n)\big\rangle. \tag{9}$$

The linear term costs no extra table, so its removal needs a better reason than economy. Differentiate Eq. (6). The two terms containing $v'(n_0)S_{\mu\nu}$ cancel, and

$$\frac{dL}{dn_0}=v''(n_0)\,(n_{\mu\nu}-n_0S_{\mu\nu}). \tag{10}$$

The true element does not depend on $n_0$, and $\bar n$ is a point at which its approximation $L$ is stationary in $n_0$.

For a diagonal element and $v''>0$ more follows. Here $S_{\mu\mu}=1$, $w=\phi_\mu^2\ge0$ and $K>0$, so Eq. (5) makes every $L(n_0)$ a lower bound on $V_{\mu\mu}$. The slope (10) is positive below $\bar n$ and negative above it. Hence

$$L(n_0)\le V^{\rm SN}_{\mu\mu}\le V_{\mu\mu}. \tag{11}$$

The average density gives the greatest of these lower bounds. The second inequality is Jensen's inequality. It becomes an equality if the density is constant wherever the orbital is non-zero; otherwise the approximate diagonal exchange element is too negative.

### 5. At "the next term is the variance": what that statement needs

Equation (4) gives $K(\bar n,\bar n)=\tfrac12v''(\bar n)$. Putting this constant in place of $K$ in Eq. (9) yields the variance term,

$$\Delta^{(2)}_{\mu\nu}=\tfrac12\,S_{\mu\nu}\,v''(\bar n)\,\sigma^2,\qquad \sigma^2=\langle(n-\bar n)^2\rangle=\langle n^2\rangle-\bar n^2. \tag{12}$$

Suppose that $|v'''|\le M$ on an interval containing $\bar n$ and all densities met where $\phi_\mu\phi_\nu\ne0$. Taylor's theorem at the next order then gives

$$\big|\Delta_{\mu\nu}-\Delta^{(2)}_{\mu\nu}\big|\le\frac M6\int|\phi_\mu\phi_\nu|\,|n-\bar n|^3\,d^3r.$$

For exchange, $|v'''|$ grows as $n^{-8/3}$ when $n\to0$. No finite $M$ exists if the density falls to zero within the range of the orbitals, and a different argument is then needed.

The variance is also not contained in the tables of Eq. (3). Since $n^2=\sum_{c,c'}\rho_c\rho_{c'}$, it involves integrals over as many as four centres, or three for an on-site element.

### 6. At "the error is set by the variance": a bound on both sides

For exchange the remainder can be found in closed form. Put $u=(n/\bar n)^{1/3}$. By Eq. (2),

$$v(n)-v(\bar n)-v'(\bar n)(n-\bar n)=A\bar n^{1/3}\Big[1+\tfrac13(u^3-1)-u\Big].$$

The bracket factorizes as $\tfrac13(u-1)^2(u+2)$, and $u^3-1=(u-1)(u^2+u+1)$. The bracket therefore equals $(u^3-1)^2g(u)$, and comparison with Eq. (4) gives

$$K(n,\bar n)=A\bar n^{-5/3}g(u),\qquad g(u)=\frac{u+2}{3(u^2+u+1)^2}. \tag{13}$$

The function $g$ is positive and decreasing for $u\ge0$, because

$$g'(u)=-\frac{u^2+3u+1}{(u^2+u+1)^3}<0.$$

It starts at $g(0)=\tfrac23$ and passes through $g(1)=\tfrac19$.

Define the relative variance $\eta=\sigma^2/\bar n^2=\langle(u^3-1)^2\rangle$. For a diagonal element, Eqs. (9) and (12) become

$$\frac{\Delta_{\mu\mu}}{|V^{\rm SN}_{\mu\mu}|}=\big\langle(u^3-1)^2g(u)\big\rangle,\qquad \frac{\Delta^{(2)}_{\mu\mu}}{|V^{\rm SN}_{\mu\mu}|}=\frac\eta9. \tag{14}$$

The weight is non-negative, so $g$ may be replaced by its extreme values. With $n_{\max}$ the largest density and $u_{\max}=(n_{\max}/\bar n)^{1/3}$,

$$g(u_{\max})\,\eta\;\le\;\frac{\Delta_{\mu\mu}}{|V^{\rm SN}_{\mu\mu}|}\;\le\;\frac23\,\eta. \tag{15}$$

This is the sense in which the variance sets the error, and it holds even where the density vanishes. The variance term uses $g(1)$ at every point. It thus undercounts the error from regions with $n<\bar n$, by a factor of up to six, and overcounts that from regions with $n>\bar n$.

### 7. At "and higher terms": whether the series converges

Continuing the expansion for a diagonal exchange element gives a binomial series in the central moments,

$$\frac{V_{\mu\mu}}{V^{\rm SN}_{\mu\mu}}=\sum_{j=0}^\infty\binom{1/3}{j}\Big\langle\Big(\frac n{\bar n}-1\Big)^{j}\Big\rangle=1-\frac\eta9+\cdots. \tag{16}$$

The coefficients fall in magnitude as $j^{-4/3}$, so their sum converges absolutely. If $n_{\max}\le2\bar n$, then $|n/\bar n-1|\le1$ everywhere. The series converges uniformly by the Weierstrass test, and it may be averaged term by term.

If instead $n>2\bar n$ on a region of positive weight, there is a $\delta>0$ such that $n/\bar n-1\ge1+\delta$ on a region of some weight $W>0$. Each even moment is then at least $W(1+\delta)^j$. This outgrows the decay of the coefficients, and the series diverges. Equations (9) and (15) hold in both cases.

### 8. At "for any pair of orbitals": signed weights and zero overlap

For $\mu\ne\nu$ the weight $w$ can change sign, and it is then no probability density. Let it integrate to $2$ over a region of constant density $n_1$ and to $-1$ over a region of constant density $n_2$. Then

$$\bar n=2n_1-n_2,\qquad \sigma^2=2n_1^2-n_2^2-\bar n^2=-2(n_1-n_2)^2.$$

For $n_1\ne n_2$ the "average" lies outside the interval between the two densities and the "variance" is negative. For $n_2>2n_1$ the average is itself negative, which violates the condition attached to Eq. (7).

The proofs of Eqs. (11) and (15) thus do not extend to signed weights. For exchange with $\bar n>0$, Eq. (9) and $0<g\le\tfrac23$ still give

$$|\Delta_{\mu\nu}|\le\tfrac23A\bar n^{-5/3}\int|\phi_\mu\phi_\nu|\,(n-\bar n)^2\,d^3r.$$

If $S_{\mu\nu}=0$, Eq. (7) is undefined. Equation (6) reduces to $v'(n_0)\,n_{\mu\nu}$, and when $n_{\mu\nu}\ne0$ no finite $n_0$ removes this term for exchange.

### 9. At "on-site elements": one average for the whole shell

Different orbitals of one shell have zero overlap, so the last case arises within every on-site $d$ block. There is also a dependence on the choice of axes. Take two orbitals of the shell whose density elements form the matrix $\mathrm{diag}(n_1,n_2)$, with $n_1\ne n_2$. The combinations $(\phi_1\pm\phi_2)/\sqrt2$ both have the diagonal element $(n_1+n_2)/2$. Under this change of basis the trace given by Eq. (8) goes from $v(n_1)+v(n_2)$ to $2v\big((n_1+n_2)/2\big)$. These differ for a strictly convex $v$, whereas the trace of the true block is invariant.

Both difficulties disappear if Eq. (6) is used with one reference density for all $2l+1$ orbitals of the shell, labelled by $m$:

$$\bar n_l=\frac1{2l+1}\sum_m n_{mm},\qquad V_{mm'}\approx v(\bar n_l)\,\delta_{mm'}+v'(\bar n_l)\,(n_{mm'}-\bar n_l\,\delta_{mm'}). \tag{17}$$

The number $\bar n_l$ is proportional to a trace and is therefore invariant. The right side is a multiple of the unit matrix plus a multiple of the matrix $n_{mm'}$, so it transforms as $V_{mm'}$ does.

The linear term is traceless, and the mean diagonal element is $v(\bar n_l)$. By Unsöld's theorem the mean of the $\phi_m^2$ is $R^2/4\pi$, with $R$ the radial function. This weight is non-negative, so Eqs. (11) and (15) apply to the shell mean. In a spherical density $n_{mm'}=\bar n_l\delta_{mm'}$, and the diagonal of Eq. (17) reduces to Eq. (8).

### 10. At "for example": the 3d on-site element of a model Cu site

**The model.** All parameters here are assumed, and the results are those of the model. Each atom carries $N_d=$ 10 electrons in a 3d shell of exponent $\zeta_d=$ 4 $a_0^{-1}$ and $N_s=$ 1 electron in a 4s shell of exponent $\zeta_s=$ 1.5 $a_0^{-1}$. The site has 12 neighbours at a distance $D=$ 2.5 Å, and their density is averaged over directions about the site. The model has no core density, and its potential is the exchange potential (2).

A shell of principal quantum number $k$, exponent $\zeta$ and occupation $N$ is given the Slater form

$$R_k^2=\frac{(2\zeta)^3}{(2k)!}\,y^{2k-2}e^{-y},\qquad \rho=\frac{NR_k^2}{4\pi},\qquad y=2\zeta r. \tag{18}$$

The total density is spherical, so the five 3d orbitals share one on-site element $V$. Every average reduces to a radial integral with the weight $R_3^2r^2dr=y^6e^{-y}dy/6!$, where $y=2\zeta_dr$. The density is built up in three stages.

**(a) The 3d shell alone.** Here $n=n_*y^4e^{-y}$, with $n_*=N_d(2\zeta_d)^3/(4\pi\cdot6!)$. Euler's integral gives, for $q\ge0$,

$$\langle n^q\rangle=\frac{n_*^q}{6!}\int_0^\infty y^{6+4q}e^{-(1+q)y}\,dy=n_*^q\,\frac{\Gamma(7+4q)}{6!\,(1+q)^{7+4q}}. \tag{19}$$

Setting $q=1$ gives $\bar n/n_*=$ 2.461, and $q=2$ then gives $\eta=$ 0.393. Setting $q=\tfrac13$ gives the true element through $V=-A\langle n^{1/3}\rangle$, and $V/V^{\rm SN}=$ 0.9301. The scale $n_*$ cancels from the last two results, so they depend on neither $N_d$ nor $\zeta_d$.

The relative error is $\Delta/|V^{\rm SN}|=$ 0.0699. The density peaks at $y=4$, where $n_{\max}/\bar n=$ 1.91. Equation (15) therefore confines the relative error between 0.0298 and 0.262, and the value found lies in that range. Since $n_{\max}<2\bar n$, the series (16) converges. Its variance term is $\eta/9=$ 0.0437, which is 63% of the error.

**(b) The atom's own 4s electron.** This adds a one-centre entry of 0.00157 $a_0^{-3}$ to $\bar n$, obtained by integrating the 4s density (18) with the 3d radial weight.

**(c) The neighbours.** A point at radius $r$ and at angle $\theta$ from the bond lies at a distance $r'$ from the neighbour, with $r'^2=r^2+D^2-2rD\cos\theta$. At fixed $r$ this gives $\sin\theta\,d\theta=r'dr'/(rD)$. The directional average of one neighbouring shell is therefore

$$\tilde\rho(r)=\frac1{2rD}\int_{|D-r|}^{D+r}r'\rho(r')\,dr'=\frac{N\zeta\,\big[\Gamma(2k,2\zeta|D-r|)-\Gamma\big(2k,2\zeta(D+r)\big)\big]}{4\pi\,(2k)!\,rD}, \tag{20}$$

where $\Gamma(\cdot,\cdot)$ is the upper incomplete gamma function. Summing over the neighbour's two shells and integrating with the 3d weight gives a two-centre entry of 3.89 × 10⁻⁴ $a_0^{-3}$ per neighbour. The shell weight is spherical, so $\bar n_l$ would have the same value without the directional averaging.

At each stage $V^{\rm SN}$ follows from the sum of the entries. In stages (b) and (c), $V$ and $\eta$ come from radial quadrature with the full model density.

| Density | $\bar n$ ($a_0^{-3}$) | $\eta$ | $V^{\rm SN}$ (eV) | $V$ (eV) | $\Delta$ (eV) | $\Delta^{(2)}$ (eV) |
|---|---|---|---|---|---|---|
| (a) 3d shell | 1.3926 | 0.393 | -29.924 | -27.832 | 2.091 | 1.308 |
| (b) with 4s | 1.3942 | 0.391 | -29.935 | -27.886 | 2.049 | 1.301 |
| (c) with neighbours | 1.3988 | 0.388 | -29.968 | -27.964 | 2.004 | 1.292 |

In each row $V^{\rm SN}$ lies below $V$, as Eq. (11) requires, and the variance term is smaller than the error.

**The shift caused by the neighbours.** Let $n$ and $\bar n$ belong to stage (b), and let $\delta n$ be the density added in stage (c). Switching it on with a parameter $\lambda$ gives

$$\delta V=\int_0^1\big\langle v'(n+\lambda\,\delta n)\,\delta n\big\rangle\,d\lambda,\qquad \delta V^{\rm SN}=\int_0^1v'\big(\bar n+\lambda\langle\delta n\rangle\big)\,\langle\delta n\rangle\,d\lambda.$$

The true shift weights the added density with the local slope, whose magnitude grows as $n^{-2/3}$ in the tail of the orbital. The approximation takes the slope at the mean density. Past its maximum, the density of stage (b) falls to $\bar n$ at a radius of 0.840 $a_0$. The region beyond that radius holds 49% of the orbital weight and supplies 85% of the true shift.

The two shifts are $\delta V=$ −77.9 meV and $\delta V^{\rm SN}=$ −33.4 meV. For this model Cu site, Eq. (8) thus overestimates the magnitude of the 3d on-site exchange element by 7.2% and underestimates the magnitude of its shift by the neighbours by a factor of 2.3.